Margin notes on one formula: P = (T₀/T) F′_r(η)/F_r(η)

The formula gives the factor by which the repopulation piezoresistance of a six-valley n-type semiconductor at electron density n and temperature T differs from its nondegenerate value at T₀ = 300 K. Notes 1 to 3 derive it, Notes 4 to 6 work out its bounds and limits, and Note 7 applies it. Each note is a problem with its solution.

Conventions. Energies E are measured from the edge of the valley in question, k is the Boltzmann constant, and f = 1/(1 + e^(x−η)) with x = E/kT. The reduced Fermi energy is η = (E_F − E_c)/kT, where E_c is the common valley edge without stress. The Fermi integral carries no gamma function in front:
F_r(η) = ∫₀^∞ x^r f dx, r > −1.
A prime means d/dη. Stress X and strain e are positive in tension.

Premises.
(a) The valleys are parabolic ellipsoids on the ⟨100⟩ axes, with longitudinal mass m_l and transverse mass m_t.
(b) The relaxation time is τ = τ₀ (E/kT)^s with s > −3/2. It is the same in all valleys, and stress leaves τ₀ and s unchanged.
(c) Stress shifts the valley edges and leaves the masses unchanged.
(d) All donors are ionised and holes are left out, so stress leaves n unchanged.
(e) Deformation potential and elastic constants do not depend on n or T.

NOTE 1. On the words "with r = s + 1/2"

Problem. The density of states goes as E^(1/2) and the relaxation time as E^s. Show that the conductivity of one valley contains the Fermi integral of index s + 1/2, although its transport integral contains the power s + 3/2.

Solution. Along a principal axis x with mass m_x, the Boltzmann equation in the relaxation-time approximation gives
σ_x = e² ∫ g(E) ⟨v_x²⟩ τ (−∂f/∂E) dE,
where g = A E^(1/2) is the density of states of the valley, both spins included, and ⟨v_x²⟩ is the average over the surface of energy E.

For the average, set ħk_i = √m_i q_i. The ellipsoid becomes a sphere with E = q²/2, and v_x = q_x/√m_x. On the sphere q_x² averages to q²/3, hence ⟨v_x²⟩ = 2E/(3m_x).

One power of E has come from the velocity, so with x = E/kT as integration variable
σ_x = (2e²τ₀A/3m_x) (kT)^(3/2) ∫₀^∞ x^(s+3/2) (−df/dx) dx.

Integrate by parts. The boundary term x^(s+3/2) f vanishes at infinity because f decays exponentially, and at zero because s > −3/2. This leaves
σ_x = (2e²τ₀A/3m_x) (kT)^(3/2) (s + 3/2) F_(s+1/2)(η).

The velocity raises the power by one and the integration by parts lowers it by one. So r = s + 1/2.

The case s = 0 checks the prefactor. The valley holds n_v = A (kT)^(3/2) F_(1/2) electrons, and the formula becomes σ_x = n_v e²τ₀/m_x, the Drude result, at every η.

NOTE 2. On the words "the Fermi level does not move"

Problem. A uniaxial stress X acts along [100]. Find the valley shifts, and show that the Fermi level keeps its distance from the mean valley edge to first order in X.

Solution. With deformation potentials Ξ_d and Ξ_u, the valley on axis i shifts by Ξ_d (e_xx + e_yy + e_zz) + Ξ_u e_ii. The Ξ_d term is common to all valleys. What separates them is e_xx − e_yy, since e_yy = e_zz.

Subtract two lines of Hooke's law for a cubic crystal. The stress along x is X and the stress along y is zero, so
X = (C₁₁ − C₁₂)(e_xx − e_yy).

The splitting between the x valleys and the other four is therefore
D = Ξ_u X/(C₁₁ − C₁₂).

Relative to the mean edge, the two x valleys shift by +2D/3 and the four y and z valleys by −D/3. The weighted sum 2·(2/3) − 4·(1/3) is zero.

Let d = D/kT, and let δ be the change of (E_F − mean edge)/kT. Constant n requires
2F_(1/2)(η + δ − 2d/3) + 4F_(1/2)(η + δ + d/3) = 6F_(1/2)(η).

To first order the terms in d cancel and 6F′_(1/2) δ = 0 remains, so δ = 0. To second order
δ = −(F″_(1/2)/F′_(1/2)) d²/9.

The Fermi level thus does move, but in proportion to X². A coefficient defined by a first derivative at X = 0 does not contain this motion.

NOTE 3. On the words "the coefficient scales as F′/F"

Problem. Define π₁₁ = (1/ρ) dρ/dX at X = 0, with resistivity ρ, current and stress all along [100]. Derive π₁₁ and, from it, P.

Solution. For a current along x, the two x valleys conduct with mass m_l and the other four with m_t. Let κ = m_l/m_t. By Note 1 every valley contributes F_r of its own reduced Fermi energy, divided by its mass along x. With δ = 0,
σ(X)/σ(0) = [F_r(η − 2d/3) + 2κ F_r(η + d/3)] / [(1 + 2κ) F_r(η)].

The derivative at d = 0 is
(2/3) (κ − 1)/(2κ + 1) · F′_r(η)/F_r(η).

Because δρ/ρ = −δσ/σ to first order,
π₁₁ = −(2/3) · (κ − 1)/(2κ + 1) · Ξ_u/[(C₁₁ − C₁₂) kT] · F′_r(η)/F_r(η).

The sign can be read off for Ξ_u > 0 and κ > 1. Tension raises the x valleys, electrons pass to valleys that are lighter along x, and the resistivity falls.

Density and temperature enter through the last two factors, 1/kT and F′_r/F_r. In the nondegenerate case F_r is proportional to e^η, so F′_r/F_r = 1. Division by the nondegenerate coefficient at T₀, with the same s, gives
P = π₁₁(n, T)/π₁₁(n → 0, T₀) = (T₀/T) F′_r(η)/F_r(η).

The scattering strength τ₀ may itself depend on n and T. It multiplies σ(X) and σ(0) alike and drops out.

The transverse coefficient π₁₂ (stress along x, current along y) has the same P. Its valley weights are κ for the x and z pairs and 1 for the y pair, so the derivative contains κ(−2/3) + 1/3 + κ/3 = −(κ − 1)/3 in place of 2(κ − 1)/3. Hence π₁₂ = −π₁₁/2 at every η and T.

NOTE 4. On the meaning of F′/F

Problem. Show that F′_r/F_r lies between 0 and 1 and that, at fixed η, it grows with r.

Solution. Differentiation of f gives ∂f/∂η = f(1 − f). Therefore
F′_r/F_r = ∫ x^r f (1 − f) dx / ∫ x^r f dx.

This is the average of 1 − f, the empty fraction of a state, taken with the positive weight x^r f. Since 0 < 1 − f < 1, the average lies between 0 and 1, and P stays below T₀/T at every finite η.

Now raise r to r + a with a > 0. The weight gains a factor x^a, which increases with x, as 1 − f does. For two increasing functions A(x) and B(x), the product [A(x) − A(x′)][B(x) − B(x′)] is never negative. Averaging it over independent x and x′ shows that their covariance is positive here. The extra factor therefore raises the average of 1 − f.

In terms of transport, a nearly full state cannot change its occupation much when its valley moves. A relaxation time that grows faster with energy puts more of the current into emptier states, and F′_r/F_r comes closer to 1.

NOTE 5. On the words "tends to T₀/T when nondegenerate"

Problem. Find the first correction to this limit, and express it through the density.

Solution. Let u = e^η < 1. Expand f in powers of u e^(−x) and integrate term by term:
F_r = Γ(r+1) [u − u²/2^(r+1) + …].

Since du/dη = u, the derivative is
F′_r = Γ(r+1) [u − 2u²/2^(r+1) + …],
and the ratio is
F′_r/F_r = 1 − u/2^(r+1) + O(u²).

For the density, let N_c be the effective density of states of all six valleys:
N_c = 12 (m_d kT/2πħ²)^(3/2), m_d = (m_l m_t²)^(1/3),
n = N_c (2/√π) F_(1/2)(η).

The factor 12 counts six valleys and two spins. To lowest order u = n/N_c, and so
P ≈ (T₀/T) [1 − n/(2^(r+1) N_c)].

To this order no equation for η has to be solved. Cooling acts twice: T₀/T rises, while N_c falls as T^(3/2) and enlarges the correction.

NOTE 6. On the words "tends to (T₀/T)(r + 1)/η when strongly degenerate"

Problem. Derive this limit and its first correction for r ≥ 0. What remains of the temperature dependence at fixed n?

Solution. For η → ∞ the Sommerfeld expansion gives
F_r = η^(r+1)/(r+1) + (π²/6) r η^(r−1) + …

Take the logarithm and differentiate:
F′_r/F_r = [(r+1)/η] · [1 − π² r/(3η²) + …].

The leading term is the stated limit. For r = 0 the power corrections vanish, in agreement with the closed form
F′₀/F₀ = 1/[(1 + e^(−η)) ln(1 + e^η)].

Values of F′_r/F_r between the limits:

η = −4: r = 0 gives 0.991, r = 2 gives 0.998
η = 0: r = 0 gives 0.721, r = 2 gives 0.912
η = 4: r = 0 gives 0.244 (limit 1/4), r = 2 gives 0.558 (limit 3/4)
η = 10: r = 0 gives 0.100 (limit 1/10), r = 2 gives 0.282 (limit 3/10)

For the temperature dependence write η = ζ/kT, where ζ is the Fermi energy above the valley edge. Then
P → (r + 1) kT₀/ζ,
and T has cancelled. Six filled ellipsoids hold n = 6 (2m_d ζ)^(3/2)/(3π²ħ³), so
ζ = ħ² (π²n/2)^(2/3)/(2m_d).

In this limit P is independent of T and falls as n^(−2/3).

NOTE 7. On the use of the formula: n-type Si at 10¹⁸ cm⁻³ and 200 K

Problem. Find P for a silicon model with this electron density and temperature. Then find π₁₁ and the change of conductivity under a tensile stress of 10 MPa along [100].

Data. The elastic constants are compiled values for Si (Oses 2018, temperature not stated): C₁₁ = 165.64 GPa and C₁₂ = 63.94 GPa. The other parameters are assumed: m_l = 0.9 m_e, m_t = 0.2 m_e, Ξ_u = 9 eV, and s = −0.5. A second assumed exponent, s = 1.5, shows how P depends on the scattering law. The results below are those of the model.

Solution.

Step 1, the density of states. The mass m_d is 0.330 m_e, and at 200 K
N_c = 1.56 × 10¹⁹ cm⁻³, n/N_c = 0.0643.
N_c has to be taken at T, not at T₀, because η belongs to the actual temperature.

Step 2, the reduced Fermi energy. The equation (2/√π) F_(1/2)(η) = n/N_c has the root
η = −2.72.
It is negative, so the Fermi level lies below the valley edge. The degenerate formula (r + 1)/η would give a negative P here, which Note 4 rules out.

Step 3, the factor P.
For s = −0.5, r = 0: F′_r/F_r = 0.9688 and P = 1.453.
For s = 1.5, r = 2: F′_r/F_r = 0.9920 and P = 1.488.

The temperature alone gives T₀/T = 1.500. Degeneracy takes away 3.1 % of this for r = 0 and 0.80 % for r = 2, in the order required by Note 4. The estimate of Note 5, which needs no root, gives P ≈ 1.452 for r = 0.

Step 4, the coefficient for s = −0.5. With κ = 4.50 the nondegenerate reference at T₀ is
π₁₁(n → 0, T₀) = −0.799 GPa⁻¹,
and multiplication by P gives
π₁₁(n, T) = −1.16 GPa⁻¹.

Step 5, the stress. The valley splitting is D = 0.885 meV, or d = 0.0513 in units of kT. The linear change of conductivity is
−π₁₁X = 1.161 %.

This can be tested without linearising. Solve the constant-density condition of Note 2 for δ at +X and at −X, insert each δ into the valley sum of Note 3, and take half the difference of the two conductivities, divided by σ(0). Terms even in X, the leading motion of the Fermi level among them, cancel. The result is 1.161 %, which agrees with the linear value to within one part in a thousand.

Result. For the silicon model at 10¹⁸ cm⁻³ and 200 K with s = −0.5, the repopulation piezocoefficient is P = 1.45 times its nondegenerate value at 300 K.